# Interface-trap density from low- and high-frequency capacitance: examination question

**The question.** A capacitor consists of a metal gate, a 10 nm film of SiO2 and p-type silicon at 300 K. At one dc gate bias its capacitance is measured with a slow and with a fast small signal. Divided by the oxide capacitance, the readings are $c_L=0.50$ and $c_H=0.40$. The surface is in depletion: holes are repelled, and few electrons have gathered.

Capacitances and charges are per unit area, and $q>0$ is the elementary charge. The band bending $\psi$ is the electrostatic potential of the silicon surface relative to the bulk, positive when the bands bend downward. The relative permittivities are 3.9 for the oxide and 11.7 for silicon. The sample is laterally uniform, and leakage and series resistance are neglected until part (h).

### (a) Relate the gate capacitance to the charges behind the oxide.

**Answer.** Let $V$ be the gate voltage minus the constant offset due to the work-function difference and fixed oxide charge. Apart from constants due to the fixed oxide charge, the voltage across the oxide is $V-\psi$ and the gate charge is $Q_G=C_{ox}(V-\psi)$. Since $V$ absorbs these constants, charge balance with the silicon charge $Q_s$ and the interface-trap charge $Q_{it}$ reads

$$C_{ox}(V-\psi)+Q_s+Q_{it}=0 .$$

Let a small signal change $\psi$ by $d\psi$, and let the responding charge behind the oxide change by $-S\,d\psi$. The minus sign makes $S$ positive, since downward bending attracts negative charge. Then

$$C_{ox}(dV-d\psi)=S\,d\psi\quad\Rightarrow\quad \frac{d\psi}{dV}=\frac{C_{ox}}{C_{ox}+S}.$$

The measured capacitance is

$$C=\frac{dQ_G}{dV}=S\,\frac{d\psi}{dV}=\frac{C_{ox}S}{C_{ox}+S},$$

which is $C_{ox}$ in series with $S$. With $c=C/C_{ox}$ it follows that $d\psi/dV=1-c$: this is the fraction of the gate signal that reaches the silicon surface.

If traps follow the slow signal fully and the fast one not at all,

$$S_L=C_s+C_{it},\qquad S_H=C_s,$$

where $C_s=-dQ_s/d\psi$ and $C_{it}=-dQ_{it}/d\psi$. Both readings must be taken at the same $\psi$, or the two values of $C_s$ differ. The same dc bias ensures this if the traps have reached equilibrium with that bias before either reading.

### (b) Express $C_{it}$ through the density of traps per area and energy, $D(E)$.

**Answer.** Measure $E$ from midgap at the surface. The electron occupancy is $f=1/[1+e^{(E-E_F)/kT}]$. Whether a trap is neutral when full or when empty changes its charge by a constant only, so

$$Q_{it}=\text{const}-q\int D(E)f(E)\,dE .$$

Downward bending lowers the trap levels relative to the Fermi level, hence $dE_F=q\,d\psi$ on this energy scale. Since $\partial f/\partial E_F=-\partial f/\partial E$,

$$C_{it}=q^2\int D(E)\left(-\frac{\partial f}{\partial E}\right)dE .$$

The bracket is a peak of unit area, a few $kT$ wide and even about $E_F$. Expanding $D$ about $E_F$, the linear term vanishes by symmetry, and the second moment of the peak is $\pi^2(kT)^2/3$. Thus

$$C_{it}=q^2\left[D(E_F)+\frac{\pi^2(kT)^2}{6}D''(E_F)+\dots\right].$$

For a density that varies little over a few $kT$, $C_{it}=q^2D_{it}$, with $D_{it}$ the density at the Fermi level.

### (c) Find the trap density. Why does subtracting the two measured capacitances not suffice?

**Answer.** From (a), $c(C_{ox}+S)=S$, so $S=C_{ox}\,c/(1-c)$. Subtracting the two values of $S$ removes $C_s$:

$$D_{it}=\frac{C_{ox}}{q^2}\left[\frac{c_L}{1-c_L}-\frac{c_H}{1-c_H}\right].$$

The oxide capacitance is

$$C_{ox}=\frac{3.9\times8.854\times10^{-14}\ \text{F/cm}}{10^{-6}\ \text{cm}}=0.3453\ \mu\text{F/cm}^2 .$$

The readings give $S_L=C_{ox}=0.3453$ and $S_H=\tfrac23C_{ox}=0.2302\ \mu\text{F/cm}^2$. Their difference is $C_{it}=\tfrac13C_{ox}=0.1151\ \mu\text{F/cm}^2$.

The expression $C_{it}/q^2$ counts traps per joule. One electronvolt is $q$ times one volt, so the density per eV is numerically $C_{it}/q$:

$$D_{it}=\frac{1.151\times10^{-7}}{1.602\times10^{-19}}\approx7.2\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}.$$

No doping was needed, because the silicon capacitance cancelled.

Putting the bracket over a common denominator, the numerator is $c_L(1-c_H)-c_H(1-c_L)=c_L-c_H$, and

$$D_{it}=\frac{C_{ox}}{q^2}\,\frac{c_L-c_H}{(1-c_L)(1-c_H)} .$$

Plain subtraction omits the denominator, $0.50\times0.60=0.30$, and yields $2.2\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}$. The two factors are the fractions of the gate signal that reach the surface in the two readings. The oxide takes up the rest, so the traps' effect on the gate capacitance is weakened. If $c_L=c_H$ the density vanishes, as it must.

### (d) How do errors in the readings and in $C_{ox}$ affect the result?

**Answer.** Since $\frac{d}{dc}\frac{c}{1-c}=\frac{1}{(1-c)^2}$, small errors at fixed $C_{ox}$ give

$$\delta D_{it}=\frac{C_{ox}}{q^2}\left[\frac{\delta c_L}{(1-c_L)^2}-\frac{\delta c_H}{(1-c_H)^2}\right].$$

The coefficients are 4.00 and 2.78. Raising $c_L$ alone by 0.01 gives $8.06\times10^{11}$, an increase of 12%. Raising $c_H$ alone by 0.01 gives $6.58\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}$, a decrease of 8%. A common shift of both partly cancels, leaving about 4% to first order. The coefficients grow without limit as $c\to1$, where the oxide dominates the measured capacitance.

An error in $C_{ox}$ acts in two ways. If the ratios are known and the thickness is wrong, $D_{it}\propto1/t$. If the absolute capacitances are known and $C_{ox}$ is wrong, the ratios change too. For each reading

$$\frac{\partial}{\partial C_{ox}}\frac{C\,C_{ox}}{C_{ox}-C}=\frac{C(C_{ox}-C)-C\,C_{ox}}{(C_{ox}-C)^2}=-\left(\frac{c}{1-c}\right)^2 .$$

The relative change of $D_{it}$ per relative change of $C_{ox}$ is therefore

$$-\frac{1-4/9}{1/3}=-\frac53 .$$

This matters when the capacitance in accumulation is taken for $C_{ox}$. For the doping of part (e), classical carriers and no traps, the capacitance 2 V beyond flat band is still only $0.9735\,C_{ox}$. Using it as $C_{ox}$ gives $7.5\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}$, which is 4.7% too high.

### (e) The acceptor doping is $N=2\times10^{17}\ \text{cm}^{-3}$. At what energy are the traps probed?

**Answer.** Let $\phi(x)$ be the potential at depth $x$, with $\phi(0)=\psi$ and $\phi\to0$ in the bulk. With electrons neglected, Poisson's equation is

$$\epsilon_s\phi''=qN\left(1-e^{-q\phi/kT}\right).$$

Multiply by $\phi'$ and integrate from the bulk, where $\phi'=0$, to the surface:

$$\frac{\epsilon_s}{2}\phi'(0)^2=qN\left[\psi-\frac{kT}{q}\left(1-e^{-q\psi/kT}\right)\right].$$

By Gauss's law $|Q_s|=\epsilon_s|\phi'(0)|$. For $\psi$ of many $kT/q$ the exponential is negligible, so

$$Q_s=-\sqrt{2\epsilon_sqN(\psi-kT/q)} .$$

Differentiating gives $C_s=\epsilon_sqN/|Q_s|=\epsilon_s/W$ with $W=|Q_s|/(qN)$. Hence

$$W=\frac{\epsilon_s}{S_H}=45.0\ \text{nm},\qquad \psi=\frac{qNW^2}{2\epsilon_s}+\frac{kT}{q}=0.313+0.026=0.339\ \text{V}.$$

This is 13 times $kT/q$, which justifies dropping the exponential.

In the bulk the Fermi level lies below midgap by $q\phi_F$. Taking a rough intrinsic density $n_i=10^{10}\ \text{cm}^{-3}$,

$$\phi_F=\frac{kT}{q}\ln\frac{N}{n_i}=0.435\ \text{V}.$$

At the surface the Fermi level is at $q(\psi-\phi_F)=-0.096$ eV, or about 0.10 eV below midgap. The reading gives the density there, not an average over the gap.

As a test, the charge balance of part (a) was solved numerically with a uniform density of $7.184\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}$, the traps being in equilibrium for the slow signal and frozen for the fast one. The gate-charge differences returned the ratios 0.50000 and 0.40000.

The thermal width of part (b) can be sized with $D=D_m(1+E^2/w^2)$ and $w=0.30$ eV. Here $D''=2D_m/w^2$, and at the probed energy the measured mean exceeds the local density by 2.2%.

### (f) Which frequencies count as slow and fast? Use a hole-capture cross-section $\sigma=10^{-16}\ \text{cm}^2$ and a thermal speed $v=10^7$ cm/s.

**Answer.** Below midgap, surface holes outnumber electrons. For comparable capture cross-sections, the traps then exchange charge mainly with the valence band. A full trap captures a hole at rate $\sigma vp$, and an empty one emits a hole at rate $e_p$:

$$\frac{df}{dt}=e_p(1-f)-\sigma vp f .$$

Equilibrium requires $e_p(1-f_0)=\sigma vp_sf_0$, where $p_s=Ne^{-q\psi/kT}$. Define $\tau=1/(\sigma vp_s)$. The sum of the two rates is then

$$e_p+\sigma vp_s=\frac1\tau\left(\frac{f_0}{1-f_0}+1\right)=\frac{1}{\tau(1-f_0)} .$$

A trap keeps its distance from the surface band edge, so $e_p$ stays constant. The hole density changes by $\delta p=-p_s\,q\,\delta\psi/kT$. For signals proportional to $e^{i\omega t}$, linearization gives

$$\left[i\omega+\frac{1}{\tau(1-f_0)}\right]\delta f=\frac{f_0}{\tau}\frac{q\,\delta\psi}{kT} .$$

Multiplying by $\tau(1-f_0)$,

$$\delta f=\frac{f_0(1-f_0)}{1+i\omega\tau(1-f_0)}\,\frac{q\,\delta\psi}{kT}.$$

Sum over levels of uniform density and set $g=1-f_0$. Since $dg=f_0(1-f_0)\,dE/kT$ and $g$ runs from 0 to 1, $C_{it}$ is multiplied by

$$R=\int_0^1\frac{dg}{1+i\omega\tau g}=\frac{\ln(1+i\omega\tau)}{i\omega\tau}.$$

Its real part is $\arctan(\omega\tau)/(\omega\tau)$; its imaginary part, $-\ln(1+\omega^2\tau^2)/(2\omega\tau)$, describes loss. At $\omega\tau=3$ these are 0.416 and $-0.384$. Direct integration of the rate equation in time, with a potential amplitude of $0.01\,kT/q$, agrees to these digits.

For small $\omega\tau$ the real part is $1-(\omega\tau)^2/3$, and for large $\omega\tau$ it falls as $\pi/(2\omega\tau)$. Slow therefore means $\omega\tau\ll1$ and fast means $\omega\tau\gg1$.

Here $p_s=4.0\times10^{11}\ \text{cm}^{-3}$ and $\tau=2.5$ ms. At 1 Hz $\omega\tau=0.016$, and at 1 MHz it is $1.6\times10^4$. With the complex $S=C_s+C_{it}R$ in the series formula, and the real part of $C$ taken as the reading, the method returns 0.9998 of the true density.

The cross-section is uncertain, and $\tau\propto1/\sigma$. A value ten times larger leaves both conditions satisfied. One a hundred times smaller makes $\omega\tau\approx1.6$ at 1 Hz, and the slow reading fails.

Doping enters here, although it cancelled in (c). Keep $C_s$, $C_{it}$, $\sigma$, $v$ and the frequencies fixed and lower $N$. The same depletion width then needs less bending, more holes remain at the surface, and the traps respond faster:

- At $N=1\times10^{17}\ \text{cm}^{-3}$, $\omega\tau=72$ at 1 MHz and the method finds 0.98 of the true density.
- At $N=5\times10^{16}\ \text{cm}^{-3}$, $\omega\tau=6.1$ and it finds 0.75.

The loss arises because traps still contribute to the fast reading and raise $c_H$.

### (g) Show that the formula can report traps where none exist.

**Answer.** In inversion, electrons gather at the surface. They follow a sufficiently slow signal but not a fast one, just as traps do. With electrons included, the first integral of Poisson's equation gives, for the slow signal,

$$C_s=\frac{\epsilon_s|\rho(0)|}{|Q_s|}\approx\frac{\epsilon_sq(N+n_s)}{|Q_s|},$$

where $\rho(0)$ is the charge density and $n_s$ the electron density at the surface. The fast capacitance may be estimated by its depletion value $\epsilon_s/W$. At $\psi=2\phi_F=0.869$ V, $n_s=N$, so the slow silicon capacitance is about twice the fast one.

The formula assigns the difference to traps. Without any traps it reports $8.5\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}$, more than the answer to (c). The method therefore needs a surface well short of inversion: with $\psi$ only 0.05 V below $2\phi_F$, the false density is still about $1.3\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}$. At the bias of this question the electron density is $n_i^2/p_s\approx2.5\times10^8\ \text{cm}^{-3}$, negligible beside $N$.

### (h) Compare the model with a real capacitor.

**Answer.** An oxide of 10 nm and a doping of $2\times10^{17}\ \text{cm}^{-3}$ are ordinary device values. The trap density is high: a well-annealed SiO2 interface on silicon has roughly $10^{10}\ \text{cm}^{-2}\,\text{eV}^{-1}$ near midgap. Such an interface would be beyond these readings, since an error of 0.01 in $c_H$ alone corresponds to $6\times10^{10}\ \text{cm}^{-2}\,\text{eV}^{-1}$. Taking the accumulation capacitance for $C_{ox}$ shifts the result by 4.7% for the classical carriers of part (d). In a real capacitor the shift is larger, because the accumulated holes are degenerate and quantum confinement keeps them away from the interface. Fermi–Dirac statistics alone, with a valence-band density of states of $3\times10^{19}\ \text{cm}^{-3}$, lower the capacitance 2 V beyond flat band to about $0.967\,C_{ox}$ and raise the shift to about 6%. Confinement lowers it further, by an amount that depends on the hole masses and is not computed here. A capacitance of $0.93\,C_{ox}$ would shift the result by 14%; any value below about $0.937\,C_{ox}$ shifts it by more than an error of 0.01 in either reading alone. $C_{ox}$ should therefore be found from a fit that includes these effects. Lateral variation of $\psi$, which real interfaces have, is left out and not sized.

**Series resistance.** A resistance $r$ in series with a capacitor $K$ (in farads) has admittance $i\omega K/(1+i\omega rK)$. Its imaginary part divided by $\omega$ is $K/[1+(\omega rK)^2]$, so the fast reading is too low and $D_{it}$ too high. For 50 ohm and an area of $10^{-3}\ \text{cm}^2$ at 1 MHz, the result rises by 0.6% if $C_{ox}$ is known independently. If $C_{ox}$ is itself read at 1 MHz through the same resistance, it also comes out too low, and the rise is 2.6%.

**Oxide field and leakage.** Without fixed oxide charge, and with the trap density uniform over a gap of 1.12 eV, the field cannot exceed $(|Q_s|+qD_{it}\times1.12\ \text{eV})/\epsilon_{ox}=0.79$ MV/cm, where $D_{it}$ is per eV. Breakdown occurs at roughly 10 MV/cm. At the bounding field, a barrier of 3.1 eV and a tunnelling mass of 0.4 electron masses give a semiclassical transmission of order $e^{-106}$. Direct tunnelling is negligible; leakage through defects is not covered by this estimate.

**Carrier statistics.** With an acceptor depth of 45 meV and a rough valence-band density of states of $3\times10^{19}\ \text{cm}^{-3}$, 88% of the bulk acceptors are ionized. This shifts $\phi_F$ by $-3$ mV, a small change in the energy assigned to the traps. The doping is 0.7% of the density of states, so Boltzmann statistics are adequate in the bulk and in depletion. Neither effect enters $D_{it}$ at given $c_L$, $c_H$ and $C_{ox}$, because $C_s$ cancels.

The numerical output below lists the main values used.

## Computed results

```
oxide thickness: 10.0 nm
ratios low, high: 0.50, 0.40
relative permittivity oxide, Si: 3.9, 11.7
temperature: 300 K; kT/q: 25.85 mV
oxide capacitance: 0.3453 uF/cm2
C_ox/q: 2.1553e+12 1/(cm2 eV)
S_low, S_high: 0.3453, 0.2302 uF/cm2
trap capacitance: 0.1151 uF/cm2
TRAP DENSITY: 7.184e+11 1/(cm2 eV)
plain subtraction gives: 2.155e+11 1/(cm2 eV)
simulated ratios low, high: 0.50000, 0.40000
worst recovery error, parabola: 2.0e-06
thermal smearing excess, parabola: 2.22 %
acceptor doping: 2.0e+17 1/cm3
intrinsic density: 1.0e+10 1/cm3; gap: 1.12 eV
depletion width: 45.0 nm
band bending solved, by hand: 0.3390, 0.3390 V
bulk Fermi potential: 0.4346 V
probed energy from midgap: -0.096 eV
cross-section: 1e-16 cm2
thermal speed: 1e+07 cm/s
surface hole density: 4.03e+11 1/cm3
trap time: 2.48 ms
frequencies low, high: 1, 1000000 Hz
omega*tau low: 0.0156
omega*tau high: 1.558e+04
doping 5e+16 1/cm3: bending 0.100 V, omega*tau high 6.11, found/true 0.7526
doping 1e+17 1/cm3: bending 0.182 V, omega*tau high 72.1, found/true 0.9777
doping 2e+17 1/cm3: bending 0.339 V, omega*tau high 1.56e+04, found/true 0.9998
rate equation in, out of phase: 0.4163, -0.3838
low ratio +0.01: 8.064e+11 1/(cm2 eV)
high ratio +0.01: 6.575e+11 1/(cm2 eV)
accumulation plateau at -2 V / C_ox: 0.9735
density if plateau used as C_ox: 7.522e+11 1/(cm2 eV)
area: 1e-03 cm2; series resistance: 50 ohm
density with resistance: 7.229e+11 1/(cm2 eV)
inversion onset bending: 0.869 V
false density there, no traps: 8.49e+11 1/(cm2 eV)
oxide field bound: 0.79 MV/cm
rough breakdown field: 10 MV/cm
barrier: 3.1 eV; tunnel mass: 0.4 m_e
tunnelling exponent: 106
acceptor depth: 45 meV
bulk ionized fraction: 0.882
Fermi potential shift from it: -3.3 mV
valence-band density of states: 3e+19 1/cm3
doping / density of states: 0.0067
```
